QUESTION: How far does fluorine get ahead of a silicon surface that is itself being etched?

I am modelling Si etched by F atoms. Some F dissolves in the solid, diffuses inward and is caught irreversibly at traps. For a surface at rest, the steady balance D c″ = k c gives a penetration depth √(D/k). My surface recedes towards the diffusing atoms at a constant speed v.

Does the recession make the penetrated layer thicker or thinner? How much trapped F sits in it compared with mobile F? And what does "the traps are unsaturated" require? I'd like a derivation with every step.


ANSWER

At a fixed mobile concentration c₀ just inside the surface, recession makes the layer thinner. With z the depth below the moving surface,

c(z) = c₀ exp(−qz),  q = [v + √(v² + 4kD)] / (2D),

n(z) = [k/(vq)] c(z),

where c is the mobile and n the trapped concentration. The derivation follows, with a bound on the effect of trap filling and a worked case.


1. PREMISES AND CONVENTIONS

The x axis is fixed to the Si lattice and points into the solid. The surface is the plane x = vt with v > 0, so the solid occupies x > vt. Depth below the surface is z = x − vt. A prime means d/dz.

The model assumes:

(a) The problem is one-dimensional, and the solid is uniform and semi-infinite.

(b) Mobile F is neutral and obeys Fick's law in the lattice frame, with flux J = −D ∂c/∂x and constant D > 0.

(c) Traps are fixed to the lattice, have density N, hold one F atom each and never release it. The capture rate per volume is κ(N − n)c. Writing k = κN, this is k(1 − n/N)c, with k > 0.

(d) Far ahead of the surface there is no F, mobile or trapped: c → 0 and n → 0 as z → ∞.

(e) The mobile concentration just inside the surface is held at c₀.

(f) The profiles are steady as seen from the surface: c and n depend on x and t through z alone.

"Unsaturated" means that n/N is small enough to replace the capture rate by kc. I use this replacement in sections 2 to 5 and return to the full rate in section 6.


2. FROM THE LATTICE FRAME TO THE SURFACE FRAME

Conservation of mobile and trapped F at a fixed lattice plane reads

∂c/∂t = D ∂²c/∂x² − kc,
∂n/∂t = kc.

By premise (f), the chain rule with z = x − vt gives ∂/∂x = d/dz and ∂/∂t = −v d/dz. Hence

−v c′ = D c″ − kc,
−v n′ = kc.

The first equation rearranges to

D c″ + v c′ − kc = 0.

The sign of the v term follows from the geometry: a fixed lattice plane gets closer to the surface as time passes, so its depth z decreases at the rate v.


3. THE MOBILE PROFILE

Insert c = exp(−qz). Each derivative brings down a factor −q, so

Dq² − vq − k = 0.

The two roots are

q = [v + √(v² + 4kD)] / (2D),
q₋ = [v − √(v² + 4kD)] / (2D).

Since kD > 0, the square root exceeds v. Therefore q > 0 and q₋ < 0. The general solution is A exp(−qz) + B exp(−q₋z). Its second term grows with depth, so premise (d) requires B = 0. Premise (e) then sets A = c₀:

c(z) = c₀ exp(−qz).

The penetration depth, over which c falls by a factor e, is 1/q.

To see how it depends on v, write the quadratic as Dq² = k + vq. Both terms on the right are positive, so Dq² > k and therefore

1/q < √(D/k).

The moving surface thus has a thinner penetrated layer than the resting one. Differentiating the quadratic with respect to v at fixed D and k gives

(2Dq − v) dq/dv = q.

Since 2Dq − v = √(v² + 4kD), this is

dq/dv = q / √(v² + 4kD) > 0.

So the layer gets thinner continuously as v rises. As v → 0, q tends to √(k/D), which recovers your result for the surface at rest. As k → 0 at fixed v, q tends to v/D: recession alone then confines the profile.


4. THE TRAPPED PROFILE

The trapped equation is now

n′ = −(k/v) c₀ exp(−qz).

Integrate from z to infinity and use n(∞) = 0:

−n(z) = −(k/v) c₀ ∫ exp(−qs) ds, with s running from z to ∞.

The integral equals exp(−qz)/q, so

n(z) = [k/(vq)] c₀ exp(−qz) = r c(z),  r = k/(vq).

The ratio r is the same at every depth.

The same result follows from the history of one lattice plane. The plane now at depth z was at depth z + vτ a time τ ago. It has collected

n(z) = ∫ k c₀ exp[−q(z + vτ)] dτ, with τ running from 0 to ∞,

which is again k c₀ exp(−qz)/(vq). The factor 1/(vq) is the time the surface takes to advance by one penetration depth. Thus r is the capture rate k multiplied by that time.


5. ONE PARAMETER FOR THE RATIO, AND THE TOTAL INVENTORY

Define two pure numbers,

β = kD/v²,  Y = Dq/v.

Multiplying Dq² − vq − k = 0 by D/v² gives Y² − Y − β = 0. Dividing the same quadratic by vq gives Dq/v − 1 − k/(vq) = 0, which is Y = 1 + r. Substitution then yields

r(r + 1) = β,

r = [√(1 + 4β) − 1] / 2.

The trapped-to-mobile ratio therefore depends on k, D and v through β alone. It rises with β and equals 1 at β = 2. For β → 0 it approaches β. For β → ∞ it approaches √β, in the sense that r/√β → 1. At fixed k and D, slower recession means larger β and a larger trapped share.

Now add the mobile and trapped balances. The capture terms cancel:

D c″ + v c′ + v n′ = 0.

One integration gives

D c′ + v(c + n) = constant.

As z → ∞, c and n vanish, so c′ tends to constant/D. A nonzero limit would make c grow in magnitude without bound, against premise (d). The constant is therefore zero:

−D c′ = v(c + n).

At z = 0 this says that the diffusive F flux into the lattice equals v(c₀ + n₀), with n₀ = n(0). That is the rate at which the receding surface overtakes F already in the solid. The amount ahead of the surface consequently stays constant.

Integrating this balance from z = 0 to infinity gives the total F per area ahead of the surface:

M = ∫ (c + n) dz = D c₀ / v.

The trapping rate has dropped out. At given c₀, D and v, trapping divides a fixed inventory between mobile and trapped F, and draws it closer to the surface. Because the capture terms cancel whatever their form, both the flux balance and M = Dc₀/v also hold for the saturable rate k(1 − n/N)c.


6. WHAT "UNSATURATED" REQUIRES

Restore the full capture rate and let θ = n/N be the trap occupancy. At a fixed lattice plane,

∂θ/∂t = (k/N) c (1 − θ).

Far ahead of the surface θ = 0. Integrating over the plane's history, and changing from time to depth with dz = −v dt, gives

1 − θ(z) = exp[ −(k/(vN)) ∫ c ds ], with s running from z to ∞.

The remaining integral is at most the total inventory M = Dc₀/v, since c and n are not negative. Hence, at every depth,

θ(z) ≤ ε,  where ε = 1 − exp(−β c₀/N).

This bound contains known inputs and needs no solution of the nonlinear problem. Since 1 − exp(−u) ≤ u for u ≥ 0, a sufficient condition for nearly empty traps is

β c₀/N = k D c₀ / (v² N) ≪ 1.

The bound on θ also limits the error in the profile. Let c now denote the solution with saturation, and define the operator

L[w] = D w″ + v w′ − k(1 − θ) w.

Then L[c] = 0.

Lower bound. Let e = c₀ exp(−qz), the unsaturated solution, and w = c − e. Since D e″ + v e′ = ke,

L[w] = −kθe ≤ 0.

The difference w vanishes at z = 0 and as z → ∞. If it were negative somewhere, it would have a negative minimum at some finite depth. There w′ = 0, w″ ≥ 0 and −k(1 − θ)w > 0, so L[w] > 0, a contradiction. Hence c ≥ e.

Upper bound. Let k₁ = k(1 − ε), let q₁ be the formula for q with k replaced by k₁, and let e₁ = c₀ exp(−q₁z). For w = c − e₁,

L[w] = k(ε − θ)e₁ ≥ 0.

If w were positive somewhere, it would have a positive maximum. There w′ = 0, w″ ≤ 0 and −k(1 − θ)w < 0, so L[w] < 0, again a contradiction. Hence c ≤ e₁.

Together,

c₀ exp(−qz) ≤ c(z) ≤ c₀ exp(−q₁z).

The depth at which c has fallen to c₀/e thus lies between 1/q and 1/q₁.

For the trapped F at the surface, use −v n′ = k(1 − θ)c. The factor 1 − θ lies between 1 − ε and 1. Integrating over depth and inserting the two bounds on c gives

(1 − ε) k/(vq) ≤ n₀/c₀ ≤ k/(vq₁).

As ε → 0, q₁ → q and both sides tend to k/(vq). This proves the unsaturated result as the limit of the saturable model.


7. NUMERICAL ILLUSTRATION: F AHEAD OF AN ETCHED Si SURFACE

Take a model Si surface receding at a given speed v = 2 nm/s. The other inputs are assumed model parameters:

D = 5 nm²/s (assumed)
k = 0.5 s⁻¹ (assumed)
c₀ = 10²⁰ cm⁻³ (assumed)
N = 5 × 10²¹ cm⁻³ (assumed)

The results belong to this model, not to a measured Si sample.

Decay constant:

√(v² + 4kD) = 3.742 nm/s
q = (2 + 3.742) / (2 × 5) nm⁻¹ = 0.5742 nm⁻¹

Penetration depth:

1/q = 1.742 nm

With the same D and k, a surface at rest would give √(D/k) = 3.162 nm. In the moving case, the mobile concentration falls to one hundredth of c₀ at the depth ln(100)/q = 8.02 nm.

Trapped F:

β = kD/v² = 0.625
r = k/(vq) = 0.4354
n₀ = r c₀ = 4.35 × 10¹⁹ cm⁻³

Since β is below 2, mobile F outnumbers trapped F at every depth. The trapped share of the inventory is r/(1 + r) = 30.3 %.

Inventory and supply:

M = Dc₀/v = 2.50 × 10¹³ cm⁻²
v(c₀ + n₀) = 2.87 × 10¹³ cm⁻² s⁻¹

The second value is the diffusive F flux into the lattice just inside the surface.

Trap filling:

ε = 1 − exp(−βc₀/N) = 1.24 %

This is an upper limit on the trap occupancy at any depth. With saturation included, the depth at which c = c₀/e lies between 1.742 and 1.747 nm, and n₀/c₀ lies between 0.4300 and 0.4367.

For this model, then, the mobile F penetrates 1.74 nm ahead of the receding Si surface, accompanied at each depth by 0.435 trapped F atoms per mobile one.